# Why atomic relaxation cannot raise a stable monolayer's diagonal elastic constants: test program

```python
"""Relaxed-ion elasticity of a monolayer.

Result under test: C_relaxed = C_clamped - L^T K^+ L / A.
K = atomic Hessian, L = mixed displacement-strain Hessian, A = cell area,
K^+ = pseudoinverse (uniform translations removed).  If K is positive on all
internal modes, no diagonal elastic constant can increase on relaxation.

Model: one metal atom M and two chalcogen atoms X (top, bottom), Keating
energy per cell = 1/2 sum(weight * coordinate^2).  Lengths in nm, force
constants in N/m, energies in N/m nm^2 = 1e-18 J, elastic constants in N/m.
Strain = (e_xx, e_yy, gamma_xy).  Atomic displacements are measured from the
affinely strained positions, so zero displacement means clamped ions.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import least_squares

# Rough round inputs in the regime of monolayer MoS2
a, half_thickness = 0.316, 0.156
k_bond, k_angle = 140.0, 20.0
mass_M, mass_X = 96.0, 32.0
temperature = 300.0
morse_alpha = 17.0          # 1/nm, rough bond anharmonicity
born_charge = 1.0           # units of e, rough
wave_length = 20.0          # nm, strain wave in a short channel
drive_frequency = 0.01      # THz

area = np.sqrt(3) / 2 * a**2
rho = a / np.sqrt(3)
d = np.hypot(rho, half_thickness)
angles = np.array([0, 2 * np.pi / 3, 4 * np.pi / 3])
bonds0 = np.array([[[rho * np.cos(t), rho * np.sin(t), side * half_thickness]
                    for t in angles] for side in (1, -1)])
pairs = [(0, 1), (0, 2), (1, 2)]


def bond_vectors(u, strain):
    exx, eyy, gxy = strain
    F = np.array([[1 + exx, gxy / 2, 0], [gxy / 2, 1 + eyy, 0], [0, 0, 1]])
    u = np.reshape(u, (3, 3))
    return bonds0 @ F.T + (u[1:] - u[0])[:, None, :]


def raw_coordinates(u, strain):
    v = bond_vectors(u, strain)
    stretch = (np.sum(v**2, axis=2) / (2 * d)).ravel()
    same = [v[s, i] @ v[s, j] / d for s in (0, 1) for i, j in pairs]
    vertical = [v[0, i] @ v[1, i] / d for i in range(3)]
    wide = [v[0, i] @ v[1, j] / d for i in range(3) for j in range(3) if i != j]
    return np.concatenate([stretch, same, vertical, wide])


rest = raw_coordinates(np.zeros(9), np.zeros(3))


def weights(k, b, wide=0.0):
    # a same-side pair occurs twice: as X-M-X angle and as M-X-M angle
    return np.array([k] * 6 + [2 * b] * 6 + [b] * 3 + [wide] * 6)


def energy(u, strain, w):
    q = raw_coordinates(u, strain) - rest
    return 0.5 * np.sum(w * q**2)


def relax(strain, w):
    """Minimize the nonlinear energy over both X atoms, M held fixed."""
    root = np.sqrt(w)

    def residual(z):
        u = np.concatenate([np.zeros(3), z])
        return root * (raw_coordinates(u, strain) - rest)
    fit = least_squares(residual, np.zeros(6), jac='3-point', method='lm',
                        xtol=1e-15, ftol=1e-15, gtol=1e-15)
    return fit.x, 0.5 * np.sum(fit.fun**2)


def constants_from_energy(energy_of_strain, step=3e-4):
    """Elastic matrix from second differences of an energy curve."""
    def quad(v):
        return (energy_of_strain(step * v) + energy_of_strain(-step * v)) \
            / (step**2 * area)
    I = np.eye(3)
    return np.array([[(quad(I[i] + I[j]) - quad(I[i]) - quad(I[j])) / 2
                      for j in range(3)] for i in range(3)])


def hessian(w):
    """Coordinates are quadratic, so central differences give exact slopes."""
    h = 0.01
    J = np.array([(raw_coordinates(x[:9], x[9:]) - raw_coordinates(-x[:9], -x[9:]))
                  / (2 * h) for x in h * np.eye(12)]).T
    return J.T @ (w[:, None] * J)


def schur(w):
    H = hessian(w)
    K, L = H[:9, :9], H[:9, 9:]
    response = -np.linalg.pinv(K, rcond=1e-9) @ L
    clamped = H[9:, 9:] / area
    return clamped, clamped + L.T @ response / area, response, H


w = weights(k_bond, k_angle)
C_cl, C_re, response, H = schur(w)
K, L = H[:9, :9], H[:9, 9:]

# Stability of the atoms, and translation invariance of both blocks
K_eig = np.linalg.eigvalsh(K)
T = np.tile(np.eye(3), (3, 1))
assert np.max(abs(K_eig[:3])) < 1e-8 and K_eig[3] > 1
assert np.allclose(K @ T, 0, atol=1e-8) and np.allclose(T.T @ L, 0, atol=1e-8)

# Schur complement against the nonlinear energy, clamped and truly minimized
C_cl_direct = constants_from_energy(lambda e: energy(np.zeros(9), e, w))
C_re_direct = constants_from_energy(lambda e: relax(e, w)[1])
assert np.allclose(C_cl, C_cl_direct, atol=2e-3)
assert np.allclose(C_re, C_re_direct, atol=2e-3)
assert np.all(np.diag(C_re_direct) < np.diag(C_cl_direct))
assert C_re_direct[0, 1] > C_cl_direct[0, 1]
assert np.linalg.eigvalsh(C_cl_direct - C_re_direct)[0] > 0
assert np.linalg.eigvalsh(C_re_direct)[0] > 0

# Internal displacements against the minimizer
s = 3e-4
for n in range(3):
    e = s * np.eye(3)[n]
    slope = (relax(e, w)[0] - relax(-e, w)[0]) / (2 * s)
    predicted = (response[3:, n].reshape(2, 3) - response[:3, n]).ravel()
    assert np.allclose(slope, predicted, atol=1e-5)

# Compliance route: strain block of the inverse full Hessian, M fixed
compliance_block = np.linalg.inv(H[3:, 3:])[6:, 6:]
assert np.allclose(np.linalg.inv(compliance_block) / area, C_re, atol=1e-7)

# Closed forms in the two symmetry channels
G = a**2 / (9 * np.sqrt(3) * d**2)
k, b = k_bond, k_angle


def matrix(total, difference):
    c11, c12 = (total + difference) / 2, (total - difference) / 2
    return np.array([[c11, c12, 0], [c12, c11, 0], [0, 0, difference / 2]])


sum_cl, dif_cl = G * (6*k + 24*b), G * (3*k + 30*b)
sum_re = sum_cl - G * (6*k - 36*b)**2 / (6*k + 60*b)
dif_re = dif_cl - G * (3*k - 6*b)**2 / (3*k + 12*b)
assert np.allclose(matrix(sum_cl, dif_cl), C_cl_direct, atol=2e-3)
assert np.allclose(matrix(sum_re, dif_re), C_re_direct, atol=2e-3)

# Mode sum: only the in-plane sublattice and thickness modes should contribute
amu = const.atomic_mass
mass = np.repeat([mass_M, mass_X, mass_X], 3) * amu
omega2, modes = np.linalg.eigh(K / np.sqrt(np.outer(mass, mass)))
frequency = np.sqrt(np.abs(omega2)) / (2 * np.pi) / 1e12
coupling = modes.T @ (L / np.sqrt(mass)[:, None])
optical = frequency > 0.1
drop = np.zeros((9, 3))
drop[optical] = coupling[optical]**2 / omega2[optical, None] / area
reduced = 2 * mass_X * mass_M / (2 * mass_X + mass_M) * amu
f_plane = np.sqrt(rho**2 / d**2 * (3*k + 12*b) / reduced) / (2e12 * np.pi)
f_thick = np.sqrt(half_thickness**2 / d**2 * (6*k + 60*b)
                  / (2 * mass_X * amu)) / (2e12 * np.pi)
drop_plane = drop[abs(frequency - f_plane) < 1e-4].sum(axis=0)
drop_thick = drop[abs(frequency - f_thick) < 1e-4].sum(axis=0)
assert np.allclose(drop_plane + drop_thick,
                   np.diag(C_cl_direct - C_re_direct), atol=4e-3)

# Zero coupling leaves the biaxial constant unchanged (k = 6 b)
w_zero = weights(6 * b, b)
zero_cl = constants_from_energy(lambda e: energy(np.zeros(9), e, w_zero))
zero_re = constants_from_energy(lambda e: relax(e, w_zero)[1])
zero_sum_cl, zero_sum_re = zero_cl[0, :2].sum(), zero_re[0, :2].sum()
assert abs(zero_sum_cl - zero_sum_re) < 4e-3
assert zero_cl[2, 2] - zero_re[2, 2] > 0.1

# At this saddle the stationary atoms raise the diagonal constants
b_saddle = -60.0
w_bad = weights(k, b_saddle)
bad_cl, bad_st, bad_response, bad_H = schur(w_bad)
bad_direct = constants_from_energy(lambda e: energy(bad_response @ e, e, w_bad))
assert np.linalg.eigvalsh(bad_H[:9, :9])[0] < -1
assert np.allclose(bad_direct, bad_st, rtol=1e-3, atol=0.02)
assert np.all(np.diag(bad_direct) > np.diag(bad_cl))

# Sizes of neglected effects
wide_cl, wide_re, _, _ = schur(weights(k, b, b))
big = np.array([0.02, 0.0, 0.0])
secant_cl = 2 * energy(np.zeros(9), big, w) / (area * big[0]**2)
secant_re = 2 * relax(big, w)[1] / (area * big[0]**2)
one_percent = np.array([0.01, 0.0, 0.0])
z = relax(one_percent, w)[0]
lengths = np.linalg.norm(bond_vectors(np.r_[np.zeros(3), z], one_percent), axis=2)
stretch_max = np.max(lengths - d)
y = np.exp(-morse_alpha * stretch_max)
strain_softening = 1 - (2 * y**2 - y)
kT = const.k * temperature * 1e18
x = np.linspace(-0.05, 0.10, 6001)
morse = k / (2 * morse_alpha**2) * (1 - np.exp(-morse_alpha * x))**2
p = np.exp(-morse / kT)
p /= p.sum()
variance = np.sum(p * x**2) - np.sum(p * x)**2
thermal_softening = 1 - kT / variance / k
quantum_ratio = const.h * f_plane * 1e12 / (const.k * temperature)
shift_x = response[3, 0] - response[0, 0]
shift_z = response[5, 0] - response[2, 0]
piezo = born_charge * const.e * abs(shift_x) * 1e-9 / (area * 1e-18)
field_stiffening = piezo**2 * (2 * np.pi / (wave_length * 1e-9)) \
    / (2 * const.epsilon_0)
to_meV = 1e-18 / const.e * 1e3

print(f"lattice constant a = {a:.3f} nm")
print(f"half thickness h = {half_thickness:.3f} nm")
print(f"bond length d = {d:.4f} nm")
print(f"cell area A = {area:.5f} nm^2")
print(f"bond constant k = {k:.1f} N/m")
print(f"angle constant b = {b:.1f} N/m")
print(f"geometry factor G = {G:.5f} (dimensionless)")
print(f"smallest internal eigenvalue of K = {K_eig[3]:.1f} N/m")
print(f"C11+C12 clamped, relaxed = {sum_cl:.2f}, {sum_re:.2f} N/m")
print(f"C11-C12 clamped, relaxed = {dif_cl:.2f}, {dif_re:.2f} N/m")
for name, i, j in (("C11", 0, 0), ("C12", 0, 1), ("C66", 2, 2)):
    print(f"{name} clamped, relaxed = {C_cl[i, j]:.2f}, {C_re[i, j]:.2f} N/m")
    print(f"{name} by minimization = {C_re_direct[i, j]:.2f} N/m")
    print(f"{name} change = {C_re[i, j] - C_cl[i, j]:+.2f} N/m")
print(f"linear-response X shift along x at 1% e_xx = {shift_x * 10:.3f} pm")
print(f"linear-response top X shift along z at 1% e_xx = {shift_z * 10:.3f} pm")
print(f"harmonic clamped energy at 1% e_xx = {C_cl[0,0]*area*5e-5*to_meV:.3f} meV/cell")
print(f"harmonic relaxed energy at 1% e_xx = {C_re[0,0]*area*5e-5*to_meV:.3f} meV/cell")
print(f"masses M, X = {mass_M:.1f}, {mass_X:.1f} u")
print(f"in-plane mode frequency = {f_plane:.2f} THz")
print(f"thickness mode frequency = {f_thick:.2f} THz")
print(f"C11 drop from in-plane mode = {drop_plane[0]:.3f} N/m")
print(f"C11 drop from thickness mode = {drop_thick[0]:.3f} N/m")
print(f"k=6b: C11+C12 clamped = {zero_sum_cl:.2f} N/m")
print(f"k=6b: C11+C12 relaxed = {zero_sum_re:.2f} N/m")
print(f"saddle case angle constant = {b_saddle:.1f} N/m")
print(f"saddle C66 clamped = {bad_cl[2, 2]:.2f} N/m")
print(f"saddle C66 stationary = {bad_direct[2, 2]:.2f} N/m")
print(f"with wide angles, C11 clamped = {wide_cl[0, 0]:.2f} N/m")
print(f"with wide angles, C11 relaxed = {wide_re[0, 0]:.2f} N/m")
print(f"secant C11 at 2% strain, clamped = {secant_cl:.2f} N/m")
print(f"secant C11 at 2% strain, relaxed = {secant_re:.2f} N/m")
print(f"Morse parameter (rough) = {morse_alpha:.1f} 1/nm")
print(f"largest bond stretch at 1% e_xx = {stretch_max * 1000:.3f} pm")
print(f"softening of the local Morse curvature at that stretch = {100 * strain_softening:.1f} %")
print(f"temperature = {temperature:.0f} K")
print(f"classical thermal softening of free-bond stiffness kT/variance = {100 * thermal_softening:.1f} %")
print(f"in-plane mode quantum / kT = {quantum_ratio:.2f}")
print(f"Born charge (rough) = {born_charge:.1f} e")
print(f"strain wavelength = {wave_length:.0f} nm")
print(f"ionic piezoelectric constant = {piezo * 1e12:.1f} pC/m")
print(f"unscreened field stiffening = {field_stiffening:.3f} N/m")
print(f"driving frequency = {drive_frequency * 1000:.0f} GHz")
print(f"(drive/in-plane mode)^2 = {(drive_frequency / f_plane)**2:.1e}")
print("verified")
```

Printed output:

```
lattice constant a = 0.316 nm
half thickness h = 0.156 nm
bond length d = 0.2400 nm
cell area A = 0.08648 nm^2
bond constant k = 140.0 N/m
angle constant b = 20.0 N/m
geometry factor G = 0.11117 (dimensionless)
smallest internal eigenvalue of K = 156.0 N/m
C11+C12 clamped, relaxed = 146.74, 145.96 N/m
C11-C12 clamped, relaxed = 113.39, 98.23 N/m
C11 clamped, relaxed = 130.07, 122.10 N/m
C11 by minimization = 122.10 N/m
C11 change = -7.97 N/m
C12 clamped, relaxed = 16.68, 23.86 N/m
C12 by minimization = 23.86 N/m
C12 change = +7.19 N/m
C66 clamped, relaxed = 56.70, 49.12 N/m
C66 by minimization = 49.12 N/m
C66 change = -7.58 N/m
linear-response X shift along x at 1% e_xx = -0.415 pm
linear-response top X shift along z at 1% e_xx = -0.063 pm
harmonic clamped energy at 1% e_xx = 3.510 meV/cell
harmonic relaxed energy at 1% e_xx = 3.295 meV/cell
masses M, X = 96.0, 32.0 u
in-plane mode frequency = 12.31 THz
thickness mode frequency = 14.33 THz
C11 drop from in-plane mode = 7.580 N/m
C11 drop from thickness mode = 0.392 N/m
k=6b: C11+C12 clamped = 133.40 N/m
k=6b: C11+C12 relaxed = 133.40 N/m
saddle case angle constant = -60.0 N/m
saddle C66 clamped = -76.71 N/m
saddle C66 stationary = 36.02 N/m
with wide angles, C11 clamped = 150.08 N/m
with wide angles, C11 relaxed = 144.72 N/m
secant C11 at 2% strain, clamped = 132.68 N/m
secant C11 at 2% strain, relaxed = 124.61 N/m
Morse parameter (rough) = 17.0 1/nm
largest bond stretch at 1% e_xx = 1.035 pm
softening of the local Morse curvature at that stretch = 5.2 %
temperature = 300 K
classical thermal softening of free-bond stiffness kT/variance = 4.8 %
in-plane mode quantum / kT = 1.97
Born charge (rough) = 1.0 e
strain wavelength = 20 nm
ionic piezoelectric constant = 76.8 pC/m
unscreened field stiffening = 0.105 N/m
driving frequency = 10 GHz
(drive/in-plane mode)^2 = 6.6e-07
verified
```
